# Effective Marcus Temperature for Multiphonon Capture by Oxide Traps: a numerical check

```python
"""
Multiphonon capture of a channel electron by an oxide trap.
Result under test: near W = lam the thermally averaged Franck-Condon density is
    F(W) = exp(-(W-lam)^2/(4 lam kTeff)) / sqrt(4 pi lam kTeff),
    kTeff = (eps/2) coth(eps/(2 kT)),
and the capture rate is (2 pi/hbar) V^2 F(W).
W: energy released between the minima; lam = S*eps: relaxation energy;
eps: phonon energy; S: Huang-Rhys factor; V: electronic coupling.
Energies in eV, lengths in nm, fields in MV/cm, temperatures in K.
Independent road: diagonalization of the displaced oscillator, quadrature in
time, and the exact line weights. The true saddle point is tested as well.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import trapezoid

K_B = const.k / const.e
HBAR = const.hbar / const.e
HBAR2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def bose(eps, temp):
    return 1.0 / np.expm1(eps / (K_B * temp))


def kt_eff(eps, temp):
    return 0.5 * eps / np.tanh(eps / (2 * K_B * temp))


def marcus(W, lam, thermal):
    return np.exp(-(W - lam)**2 / (4 * lam * thermal)) / np.sqrt(
        4 * np.pi * lam * thermal)


def saddle(W, lam, eps, temp):
    """Density from the true saddle at imaginary time."""
    S, n, p = lam / eps, bose(eps, temp), W / eps
    y = (p + np.sqrt(p**2 + 4 * S**2 * n * (n + 1))) / (2 * S * (n + 1))
    exponent = -p * np.log(y) + S * ((n + 1) * (y - 1) + n * (1 / y - 1))
    curvature = lam * eps * ((n + 1) * y + n / y)
    return np.exp(exponent) / np.sqrt(2 * np.pi * curvature)


def log_line(p, S, eps, temp):
    """Logarithm of the weight of the line with p phonons emitted."""
    n = mp.mpf(float(bose(eps, temp)))
    x = 2 * S * mp.sqrt(n * (n + 1))
    return float(-S * (2 * n + 1) + mp.mpf(p) / 2 * mp.log((n + 1) / n)
                 + mp.log(mp.besseli(abs(p), x)))


def diagonalize(lam, eps, temp, ratio=1.0, size=260, n_start=40):
    """Released-energy positions and weights; ratio = final/initial frequency."""
    ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
    q = (ladder + ladder.T) / np.sqrt(2)
    q0 = np.sqrt(2 * lam / eps) / ratio
    H = np.diag(eps * (np.arange(size) + 0.5))
    H = H + 0.5 * eps * (ratio**2 - 1) * (q @ q) - eps * ratio**2 * q0 * q
    H = H + lam * np.eye(size)
    energy, vec = np.linalg.eigh(H)
    start = np.arange(n_start)
    population = np.exp(-start * eps / (K_B * temp))
    population /= population.sum()
    position = (energy - energy[0])[None, :] - eps * start[:, None]
    weight = population[:, None] * vec[:n_start, :]**2
    return position, weight


# ---- rough typical parameters: electron trap in HfO2 / SiO2 / Si ----
lam, eps, W, T = 1.2, 0.05, 0.6, 300.0
V = 1e-6
t_sio2, depth_hfo2 = 0.8, 0.5
k_sio2, k_hfo2, k_si = 3.9, 20.0, 11.7
field, field_low = 5.0, 4.0
S = lam / eps
p_example = round(W / eps)
kT = K_B * T
kTe = kt_eff(eps, T)
variance = 2 * lam * kTe
sigma = np.sqrt(variance)

# ---- cumulants and lines from diagonalization ----
position, weight = diagonalize(lam, eps, T)
mean_num = np.sum(weight * position)
var_num = np.sum(weight * (position - mean_num)**2)
third_num = np.sum(weight * (position - mean_num)**3)
assert abs(mean_num / lam - 1) < 1e-6
assert abs(var_num / variance - 1) < 1e-6
assert abs(third_num / (lam * eps**2) - 1) < 1e-5


def line_from_matrix(p):
    return np.sum(weight[np.abs(position - p * eps) < 0.3 * eps])


for p in (-5, 0, 5, p_example, 24, 32):
    assert abs(line_from_matrix(p) / np.exp(log_line(p, S, eps, T)) - 1) < 1e-5

# time form: average over one vibrational period
theta = 2 * np.pi * np.arange(4096) / 4096
n_T = bose(eps, T)
phi = S * ((n_T + 1) * (np.exp(-1j * theta) - 1) + n_T * (np.exp(1j * theta) - 1))
line_time = np.mean(np.exp(phi + 1j * p_example * theta)).real
assert abs(line_time / line_from_matrix(p_example) - 1) < 1e-6

# ---- Gaussian at its true saddle, and the general saddle ----
peak_exact = line_from_matrix(round(S)) / eps
peak_gauss = marcus(lam, lam, kTe)
assert abs(peak_gauss / peak_exact - 1) < 0.01
for p in (0, p_example, 24):
    assert abs(saddle(p * eps, lam, eps, T) * eps / line_from_matrix(p) - 1) < 0.01

# after the cubic correction the remaining error must fall as 1/S
residual = []
for S_big, offset in ((400, -50), (1600, -100)):
    lam_big = S_big * eps
    sig_big = np.sqrt(2 * lam_big * kTe)
    z_big = offset * eps / sig_big
    log_gauss = np.log(eps * marcus((S_big + offset) * eps, lam_big, kTe))
    cubic = lam_big * eps**2 * (z_big**3 - 3 * z_big) / (6 * sig_big**3)
    residual.append(log_line(S_big + offset, S_big, eps, T) - log_gauss - cubic)
residual_ratio = residual[0] / residual[1]
assert abs(residual_ratio - 4) < 0.6   # next order is relative 1/sqrt(S)

# ---- detailed balance and the symmetric point W = 0 ----
balance_num = line_from_matrix(-5) / line_from_matrix(5)
assert abs(balance_num / np.exp(-5 * eps / kT) - 1) < 1e-6
balance_gauss = marcus(-W, lam, kTe) / marcus(W, lam, kTe)
assert abs(balance_gauss / np.exp(-W / kTe) - 1) < 1e-9
zero_exact = line_from_matrix(0) / eps
zero_law = np.exp(-S * np.tanh(eps / (4 * kT))) / np.sqrt(
    2 * np.pi * lam * eps / np.sinh(eps / (2 * kT)))
assert abs(zero_law / zero_exact - 1) < 0.01
zero_gauss = marcus(0.0, lam, kTe)

# ---- classical limit: soft phonon ----
soft = 0.005
soft_exact = np.exp(log_line(round(W / soft), lam / soft, soft, T)) / soft
assert abs(marcus(W, lam, kT) / soft_exact - 1) < 0.03
# zero-temperature limit of the width from the matrix at 4 K
pos_cold, w_cold = diagonalize(lam, eps, 4.0)
var_cold = np.sum(w_cold * (pos_cold - np.sum(w_cold * pos_cold))**2)
assert abs(var_cold / (2 * lam) / (eps / 2) - 1) < 1e-6

# ---- apparent activation energy at fixed W and V ----
beta, step = 1 / kT, 1e-3
T_plus, T_minus = 1 / (K_B * (beta + step)), 1 / (K_B * (beta - step))
Ea_formula = ((W - lam)**2 / (4 * lam) / np.cosh(beta * eps / 2)**2
              - eps / (2 * np.sinh(beta * eps)))
Ea_diff = -(np.log(marcus(W, lam, kt_eff(eps, T_plus)))
            - np.log(marcus(W, lam, kt_eff(eps, T_minus)))) / (2 * step)
assert abs(Ea_formula / Ea_diff - 1) < 1e-5
Ea_exact = -(log_line(p_example, S, eps, T_plus)
             - log_line(p_example, S, eps, T_minus)) / (2 * step)
Ea_classical = (W - lam)**2 / (4 * lam) - kT / 2

# ---- phonon band, equal relaxation energy per unit phonon energy ----
band_low, band_high, n_modes = 0.03, 0.07, 200
eps_q = band_low + (band_high - band_low) * (np.arange(n_modes) + 0.5) / n_modes
S_q = lam / n_modes / eps_q
n_q = bose(eps_q, T)
time = np.linspace(0, 400, 8001)            # in units of hbar/eV
phi_band = np.zeros(time.size, dtype=complex)
for e1, s1, n1 in zip(eps_q, S_q, n_q):
    phi_band += s1 * ((n1 + 1) * (np.exp(-1j * e1 * time) - 1)
                      + n1 * (np.exp(1j * e1 * time) - 1))


def band_density(energy):
    return trapezoid(np.exp(phi_band + 1j * energy * time).real, time) / np.pi


kTe_band = np.mean(kt_eff(eps_q, T))
assert abs(marcus(lam, lam, kTe_band) / band_density(lam) - 1) < 0.01
F_exact = line_from_matrix(p_example) / eps
band_factor = band_density(W) / F_exact

# ---- example: rates, error of the Gaussian, field acceleration ----
golden = 2 * np.pi * V**2 / HBAR
F_gauss = marcus(W, lam, kTe)
z = (W - lam) / sigma
cubic_error = lam * eps**2 * (z**3 - 3 * z) / (6 * sigma**3)
true_error = np.log(F_exact / F_gauss)
MV_CM = 0.1                                   # V/nm per MV/cm
lever = t_sio2 + depth_hfo2 * k_sio2 / k_hfo2
W_shift = lever * (field - field_low) * MV_CM
accel_gauss = F_gauss / marcus(W - W_shift, lam, kTe)
accel_saddle = saddle(W, lam, eps, T) / saddle(W - W_shift, lam, eps, T)

# ---- sizes of neglected effects ----
# degenerate carriers in the lowest silicon subband (two valleys, 0.19 m0)
sheet = k_sio2 * const.epsilon_0 * field * 1e8 / const.e * 1e-18   # nm^-2
dos = 2 * 0.19 / (2 * np.pi * HBAR2_2M)                            # /eV/nm^2
fermi = kT * np.log(np.expm1(sheet / (dos * kT)))
E = np.linspace(0, 0.8, 4001)
occupation = 1 / (1 + np.exp((E - fermi) / kT))
assert abs(dos * trapezoid(occupation, E) / sheet - 1) < 1e-3
carrier_factor = (trapezoid(occupation * saddle(W + E, lam, eps, T), E)
                  / trapezoid(occupation, E) / saddle(W, lam, eps, T))


def subband(f_oxide):
    """Lowest level of a triangular well at the full surface field."""
    f_si = f_oxide * MV_CM * k_sio2 / k_si
    return 2.33811 * (HBAR2_2M / 0.92 * f_si**2)**(1 / 3)


subband_shift = subband(field) - subband(field_low)
subband_factor = (saddle(W, lam, eps, T)
                  / saddle(W - subband_shift, lam, eps, T))


def log_tunnel(f_oxide):
    """WKB log probability to the trap; rough barriers 3.1, 1.5 eV."""
    f1 = f_oxide * MV_CM
    f2 = f1 * k_sio2 / k_hfo2
    x1, x2 = np.linspace(0, t_sio2, 401), np.linspace(0, depth_hfo2, 401)
    kap1 = np.sqrt(0.5 * (3.1 - f1 * x1) / HBAR2_2M)
    kap2 = np.sqrt(0.15 * (1.5 - f1 * t_sio2 - f2 * x2) / HBAR2_2M)
    return -2 * (trapezoid(kap1, x1) + trapezoid(kap2, x2))


tunnel_factor = np.exp(log_tunnel(field) - log_tunnel(field_low))


def smoothed(ratio):
    pos, wt = diagonalize(lam, eps, T, ratio)
    return np.sum(wt * np.exp(-(pos - W)**2 / (2 * eps**2)))


soft_factor = smoothed(0.9) / smoothed(1.0)
hard_factor = smoothed(1.1) / smoothed(1.0)
adiabatic = 2 * np.pi * V**2 / (eps * sigma)
breakdown_sio2, breakdown_hfo2 = 10.0, 5.0     # rough strengths, MV/cm
field_hfo2 = field * k_sio2 / k_hfo2

# ---- output ----
print(f"relaxation energy lam = {lam:.2f} eV, phonon eps = {eps:.3f} eV")
print(f"Huang-Rhys factor S = {S:.1f}, Bose number at 300 K = {n_T:.4f}")
print(f"released energy W = {W:.2f} eV, coupling V = {V:.1e} eV")
print(f"SiO2 {t_sio2:.1f} nm, trap depth in HfO2 {depth_hfo2:.1f} nm")
print(f"permittivities SiO2, HfO2, Si = {k_sio2}, {k_hfo2}, {k_si}")
print(f"T = {T:.0f} K: kT = {kT:.5f} eV, kTeff = {kTe:.5f} eV")
print(f"Teff = {kTe / K_B:.1f} K, low-T limit {eps / 2 / K_B:.1f} K")
print(f"line width sigma = {sigma:.4f} eV, z = {z:.3f}")
print(f"matrix mean = {mean_num:.5f} eV, variance = {var_num:.6f} eV^2")
print(f"matrix third cumulant = {third_num:.6f} eV^3")
print(f"F at W=lam: Gaussian {peak_gauss:.4f}, exact {peak_exact:.4f} /eV")
print(f"F at W=0.6 eV: Gaussian {F_gauss:.4f}, exact {F_exact:.4f} /eV")
print(f"F at W=0.6 eV: true saddle {saddle(W, lam, eps, T):.4f} /eV")
print(f"ln(exact/Gaussian) = {true_error:.4f}, cubic law {cubic_error:.4f}")
print(f"residual ratio for S 400 -> 1600 = {residual_ratio:.3f}")
print(f"F at W=0: Gaussian {zero_gauss:.3e}, exact {zero_exact:.3e} /eV")
print(f"F at W=0: tanh law {zero_law:.3e} /eV")
print(f"F(-W)/F(W): true {np.exp(-W / kT):.3e}, Gaussian {balance_gauss:.3e}")
print(f"rate factor 2 pi V^2/hbar = {golden:.1f} eV/s")
print("T (K), kTeff (eV), rates (1/s): Gaussian, exact, classical Marcus")
for temp in (4.0, 77.0, 200.0, 300.0, 400.0):
    kte = kt_eff(eps, temp)
    r_gauss = golden * marcus(W, lam, kte)
    r_exact = golden * np.exp(log_line(p_example, S, eps, temp)) / eps
    r_class = golden * marcus(W, lam, K_B * temp)
    print(f"  {temp:5.0f}  {kte:.5f}  {r_gauss:.1f}  {r_exact:.1f}  {r_class:.3e}")
print(f"capture time at 300 K, exact lines = {1e3 / (golden * F_exact):.3f} ms")
print(f"activation energy: Gaussian {Ea_formula:.4f}, exact {Ea_exact:.4f} eV")
print(f"activation energy: classical Marcus {Ea_classical:.4f} eV")
print(f"SiO2 field {field_low:.0f} -> {field:.0f} MV/cm: W rises {W_shift:.4f} eV")
print(f"rate gain: Gaussian {accel_gauss:.3f}, true saddle {accel_saddle:.3f}")
print("Neglected effects (factors on the rate unless labelled otherwise)")
print(f"phonon band {band_low:.2f}-{band_high:.2f} eV: {band_factor:.3f}")
print(f"band kTeff = {kTe_band:.5f} eV")
print(f"sheet density {sheet * 1e14:.2e} /cm2, Fermi level {fermi:.4f} eV")
print(f"carrier energy spread: {carrier_factor:.3f}")
print(f"subband shift 4 -> 5 MV/cm: {subband_shift:.4f} eV")
print(f"field gain from subband shift alone (no oxide-field shift of W): {subband_factor:.3f}")
print(f"WKB tunnelling probability to trap: {np.exp(log_tunnel(field)):.2e}")
print(f"extra field gain from barrier lowering only (WKB, fixed energy): {tunnel_factor:.3f}")
print(f"trap frequency (fixed final-state lam; W between lowest levels) -10 %: {soft_factor:.3f}, +10 %: {hard_factor:.3f}")
print(f"Landau-Zener exponent (perturbation test) = {adiabatic:.2e}")
print(f"field/rough breakdown, SiO2: {field:.2f}/{breakdown_sio2:.0f} MV/cm")
print(f"field/rough breakdown, HfO2: {field_hfo2:.3f}/{breakdown_hfo2:.0f} MV/cm")
print("PASS")
```

Printed output:

```
relaxation energy lam = 1.20 eV, phonon eps = 0.050 eV
Huang-Rhys factor S = 24.0, Bose number at 300 K = 0.1690
released energy W = 0.60 eV, coupling V = 1.0e-06 eV
SiO2 0.8 nm, trap depth in HfO2 0.5 nm
permittivities SiO2, HfO2, Si = 3.9, 20.0, 11.7
T = 300 K: kT = 0.02585 eV, kTeff = 0.03345 eV
Teff = 388.2 K, low-T limit 290.1 K
line width sigma = 0.2833 eV, z = -2.118
matrix mean = 1.20000 eV, variance = 0.080278 eV^2
matrix third cumulant = 0.003000 eV^3
F at W=lam: Gaussian 1.4080, exact 1.4083 /eV
F at W=0.6 eV: Gaussian 0.1496, exact 0.1373 /eV
F at W=0.6 eV: true saddle 0.1369 /eV
ln(exact/Gaussian) = -0.0853, cubic law -0.0691
residual ratio for S 400 -> 1600 = 4.090
F at W=0: Gaussian 1.793e-04, exact 3.626e-05 /eV
F at W=0: tanh law 3.604e-05 /eV
F(-W)/F(W): true 8.326e-11, Gaussian 1.621e-08
rate factor 2 pi V^2/hbar = 9545.8 eV/s
T (K), kTeff (eV), rates (1/s): Gaussian, exact, classical Marcus
      4  0.02500  774.0  549.5  4.227e-90
     77  0.02503  776.1  551.9  3.722e-01
    200  0.02791  1001.4  817.3  2.413e+02
    300  0.03345  1427.7  1311.0  8.403e+02
    400  0.04031  1905.0  1846.6  1.503e+03
capture time at 300 K, exact lines = 0.763 ms
activation energy: Gaussian 0.0257, exact 0.0320 eV
activation energy: classical Marcus 0.0621 eV
SiO2 field 4 -> 5 MV/cm: W rises 0.0898 eV
rate gain: Gaussian 2.056, true saddle 2.276
Neglected effects (factors on the rate unless labelled otherwise)
phonon band 0.03-0.07 eV: 1.014
band kTeff = 0.03375 eV
sheet density 1.08e+13 /cm2, Fermi level 0.0659 eV
carrier energy spread: 1.505
subband shift 4 -> 5 MV/cm: 0.0339 eV
field gain from subband shift alone (no oxide-field shift of W): 1.342
WKB tunnelling probability to trap: 6.61e-06
extra field gain from barrier lowering only (WKB, fixed energy): 1.160
trap frequency (fixed final-state lam; W between lowest levels) -10 %: 0.686, +10 %: 1.337
Landau-Zener exponent (perturbation test) = 4.44e-10
field/rough breakdown, SiO2: 5.00/10 MV/cm
field/rough breakdown, HfO2: 0.975/5 MV/cm
PASS
```
